\section*{Dangling-Bond s Character from the Angle Between Equivalent Back Bonds}

\section{What an assumed sp$^3$ orbital gets wrong}

A silicon atom at the boundary between silicon and its oxide may keep three bonds to the crystal and lack the fourth. The fourth orbital then holds an unpaired electron. This orbital can trap charge, and its unpaired electron can be detected by electron spin resonance. The isotropic part of its hyperfine splitting depends on the s density at the nucleus, so the s share of the orbital links a resonance spectrum to a bonding geometry.

If the orbital is simply called sp$^3$, its s share is set to one quarter whatever the bond angles are. Suppose, however, that the atom has sunk towards its three neighbours and the angle between its back bonds has opened to $114^\circ$. Three hybrids that point along those bonds and are mutually orthogonal leave a fourth orbital with an s share of 0.133. The sp$^3$ label then overstates the share by nearly a factor of two, and its four orbitals cannot all be orthogonal and follow the bonds. The correct relation follows from orthogonality alone, but its use for a real atom rests on further assumptions whose cost must be estimated.

\section{Orbitals and conventions}

Take one real s orbital $|s\rangle$ and three real p orbitals $|p_x\rangle$, $|p_y\rangle$, $|p_z\rangle$ on the same atom, all orthonormal. For any vector $\mathbf a$ define
\begin{equation}
|p(\mathbf a)\rangle=a_x|p_x\rangle+a_y|p_y\rangle+a_z|p_z\rangle .
\end{equation}
Because the p orbitals are orthonormal, and because s is even and p is odd under inversion through the nucleus,
\begin{equation}
\langle p(\mathbf a)|p(\mathbf b)\rangle=\mathbf a\cdot\mathbf b,
\qquad \langle s|p(\mathbf a)\rangle=0 .
\label{eq:dot}
\end{equation}
The radial functions therefore do not enter the angle relation.

Let the unit vectors $\mathbf n_1,\mathbf n_2,\mathbf n_3$ be the axes of the three back hybrids, with the same angle $\theta$ between each pair. Threefold symmetry turns one hybrid into the next, so all three have the same s share $w$, the squared coefficient of $|s\rangle$:
\begin{equation}
|h_i\rangle=\sqrt w\,|s\rangle+\sqrt{1-w}\,|p(\mathbf n_i)\rangle,
\qquad 0\le w\le1 .
\label{eq:back}
\end{equation}
The signs are chosen so that s and p add on the side of $\mathbf n_i$, which is where the large lobe lies.

Orthogonality concerns hybrid axes. To read $\theta$ as the angle between chemical bonds, one must also assume that each hybrid points straight at its neighbour. A bond for which this fails is called bent.

\section{Orthogonality of the back hybrids}

From (\ref{eq:dot}) and (\ref{eq:back}), the overlap of two different back hybrids is
\begin{equation}
\langle h_1|h_2\rangle=w+(1-w)\cos\theta .
\end{equation}
The cross terms vanish because s and p are orthogonal. Setting the overlap to zero and collecting the terms in $w$ gives
\begin{align}
w(1-\cos\theta)&=-\cos\theta,\\
w&=\frac{-\cos\theta}{1-\cos\theta}.
\label{eq:w}
\end{align}
The s parts of two back hybrids overlap positively. Their p parts must cancel this, so the angle between them must be obtuse whenever $w>0$.

\section{The dangling hybrid}

Four orthonormal hybrids $|h_0\rangle,\dots,|h_3\rangle$ span the whole four-orbital space. The s orbital can therefore be expanded in them, and its norm is
\begin{equation}
1=\langle s|s\rangle=\sum_{k=0}^{3}|\langle h_k|s\rangle|^2=s_0+3w,
\label{eq:sum}
\end{equation}
where $s_0$ is the s share of the dangling hybrid $|h_0\rangle$. Inserting (\ref{eq:w}),
\begin{align}
s_0&=1+\frac{3\cos\theta}{1-\cos\theta}
=\frac{1-\cos\theta+3\cos\theta}{1-\cos\theta},\\
s_0&=\frac{1+2\cos\theta}{1-\cos\theta}.
\label{eq:main}
\end{align}
The p share is $1-s_0=3w$. To invert the relation, multiply by the denominator:
\begin{align}
s_0-s_0\cos\theta&=1+2\cos\theta,\\
\cos\theta&=-\frac{1-s_0}{2+s_0}.
\label{eq:inverse}
\end{align}

The direction of $|h_0\rangle$ need not be assumed. Write it as $\sqrt{s_0}|s\rangle+|p(\mathbf b)\rangle$, with $|\mathbf b|^2=1-s_0$. Orthogonality to each back hybrid requires
\begin{equation}
\sqrt{s_0w}+\sqrt{1-w}\;\mathbf b\cdot\mathbf n_i=0,
\qquad i=1,2,3 .
\label{eq:direction}
\end{equation}
Hence $\mathbf b$ has the same projection on all three axes. If these axes are not coplanar, $\mathbf b$ lies on the threefold axis or vanishes. For $s_0w>0$ the projection is negative, so the large lobe of the dangling hybrid points away from the back bonds.

The derivation has not used the number of electrons in $|h_0\rangle$. Equation (\ref{eq:main}) therefore also gives the s share of the silicon hybrid facing a hydrogen atom that passivates the site, provided that the four hybrids still meet the same assumptions. A change of back-bond angle on passivation changes that share.

\section{Allowed angles and limiting cases}

Three unit vectors with equal mutual angles satisfy
\begin{equation}
0\le|\mathbf n_1+\mathbf n_2+\mathbf n_3|^2=3+6\cos\theta,
\end{equation}
so $\cos\theta\ge-1/2$ and $\theta\le120^\circ$. At the other end, if $0<\theta<90^\circ$, both terms of $w+(1-w)\cos\theta$ are non-negative and they cannot vanish together. No real orthogonal hybrids of this form can then follow the bonds. The relation holds for
\begin{equation}
90^\circ\le\theta\le120^\circ .
\end{equation}
Nuclei can form a smaller angle than $90^\circ$, but the hybrid axes must then depart from the bond lines.

At $90^\circ$, $w=0$ and $s_0=1$: the back hybrids are pure p orbitals and the dangling orbital is pure s, with no direction of its own. At the tetrahedral angle, $\cos\theta=-1/3$, one finds
\begin{equation}
s_0=\frac{1-2/3}{1+1/3}=\frac14,
\end{equation}
and all four hybrids have equal s share. At $120^\circ$, $w=1/3$ and $s_0=0$. The three axes then lie in a plane, and the dangling orbital is a pure p orbital perpendicular to it.

For a planar molecule, this limit also follows from reflection symmetry. An orbital that changes sign on reflection in the molecular plane cannot contain the s orbital of an atom in that plane, since s does not change sign. This argument needs no assumption about bond-following hybrids, but it does need all the surroundings to be symmetric about the plane. At an interface the crystal lies on one side only, so an atom level with its three neighbours may keep some s share.

\section{The same result as a height}

The geometry can also be described by how far the atom stands out of the plane of its neighbours. Let $\phi$ be the angle between the outward threefold axis and a back bond. The bond azimuths differ by $120^\circ$, so
\begin{align}
\cos\theta&=\cos^2\phi+\sin^2\phi\cos120^\circ\\
&=1-\tfrac32\sin^2\phi .
\end{align}
Consequently $1+2\cos\theta=3\cos^2\phi$ and $1-\cos\theta=\tfrac32\sin^2\phi$. Substitution in (\ref{eq:main}) gives
\begin{equation}
s_0=2\cot^2\phi .
\end{equation}
Let the atom stand a height $h$ above the neighbour plane, and let each neighbour lie at distance $R$ from the axis. The bond then has horizontal component $R$ and vertical component $-h$, so $\cot\phi=-h/R$ and
\begin{equation}
s_0=\frac{2h^2}{R^2}.
\label{eq:height}
\end{equation}
The s share falls as the square of the height when the neighbours are held fixed. In the model it is the same for $h$ and $-h$, because reflection in the neighbour plane exchanges the two shapes. A crystal on one side of that plane removes this symmetry, and the two shares can then differ. The condition $\theta\ge90^\circ$ becomes $|h|\le R/\sqrt2$.

\section{When the back bonds are not equivalent}

Disorder can make the three back bonds unequal, and a single angle then no longer suffices. Let their s shares be $w_i$ and define $t_i=w_i/(1-w_i)$. Orthogonality of hybrids $i$ and $j$ now reads
\begin{equation}
\cos\theta_{ij}=-\sqrt{t_it_j}.
\end{equation}
If all three angles are obtuse, multiplying two of these equations and dividing by the third isolates one share:
\begin{equation}
t_1=-\frac{\cos\theta_{12}\cos\theta_{13}}{\cos\theta_{23}},
\qquad w_1=\frac{t_1}{1+t_1}.
\end{equation}
The other two follow by exchanging labels, and the norm of the s orbital gives $s_0=1-w_1-w_2-w_3$. For equal angles, $t_i=-\cos\theta$, which returns (\ref{eq:w}) and then (\ref{eq:main}). Three measured angles are thus needed in the general case.

\section{A silicon atom at an oxide interface}

Consider the dangling bond at a Si(111)/SiO$_2$ interface. As inputs to the model, set the ideal back-bond length to $0.235$ nm and choose $\theta=114^\circ$. Then $\cos\theta=-0.40674$, and
\begin{align}
w&=\frac{0.40674}{1.40674}=0.289,\\
s_0&=\frac{1-2(0.40674)}{1.40674}=0.133 .
\end{align}
The dangling hybrid is 13\% s and 87\% p in this model.

Now let the three neighbours stay where they would be for a tetrahedral atom, while the central atom moves along the axis. The ideal geometry has $|\cos\phi|=1/3$ and $\sin\phi=\sqrt8/3$, so
\begin{align}
R&=\frac{\sqrt8}{3}(0.235\ \mathrm{nm})=0.2216\ \mathrm{nm},\\
h_{\rm ideal}&=\frac{0.235\ \mathrm{nm}}{3}=0.0783\ \mathrm{nm}.
\end{align}
At $114^\circ$, equation (\ref{eq:height}) gives
\begin{equation}
h=R\sqrt{s_0/2}=0.0570\ \mathrm{nm}.
\end{equation}
The atom has sunk by $0.0213$ nm. Its back bonds have length $\sqrt{R^2+h^2}=0.2288$ nm, about 2.6\% shorter than at the start. A displacement of about $0.02$ nm has nearly halved the model s share, from 0.25 to 0.133.

\section{Sensitivity to bond bending and vibration}

Differentiating (\ref{eq:main}) first with respect to $\cos\theta$ gives
\begin{equation}
\frac{ds_0}{d\cos\theta}
=\frac{2(1-\cos\theta)+(1+2\cos\theta)}{(1-\cos\theta)^2}
=\frac{3}{(1-\cos\theta)^2}.
\end{equation}
Since $d\cos\theta/d\theta=-\sin\theta$,
\begin{equation}
\frac{ds_0}{d\theta}=-\frac{3\sin\theta}{(1-\cos\theta)^2},
\end{equation}
with $\theta$ in radians. At $114^\circ$ this is $-0.024$ per degree. If the angle between hybrid axes differs by one degree from the angle between bonds, the share changes by about 18\% of its value. Small bond bending therefore matters.

Vibration also changes the height. Let $u$ be a vertical displacement with zero mean and variance $\sigma^2$, while the neighbours stay fixed and the hybrids follow the motion. Averaging (\ref{eq:height}) gives
\begin{equation}
\langle s_0\rangle=\frac{2}{R^2}\langle(h+u)^2\rangle
=\frac{2h^2}{R^2}+\frac{2\sigma^2}{R^2},
\end{equation}
because the term linear in $u$ averages to zero. For small $u$, the rms spread of the share is $4|h|\sigma/R^2$.

For a harmonic oscillator of mass $m$ and angular frequency $\omega$, the mean potential energy $\tfrac12m\omega^2\sigma^2$ is half the mean total energy $\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)$. Hence
\begin{equation}
\sigma^2=\frac{\hbar}{2m\omega}\coth\frac{\hbar\omega}{2k_BT}.
\end{equation}
With the mass of a silicon atom, a rough vibrational quantum of 30 meV and $T=300$ K, $\sigma=0.0069$ nm. The mean share rises by only 0.002, but its rms spread is 0.032, about a quarter of the static value. For these parameters, vibration, including its zero-point part, hardly shifts the average, although the instantaneous share varies appreciably.

\section{Comparison with a molecular-orbital calculation}

The model confines the dangling orbital to one atom and forces the other hybrids along the bonds. The radical Si$_4$H$_9$ does neither. It has a central silicon atom, three silicon neighbours, and hydrogen atoms in place of the rest of the crystal. The neighbours and hydrogens were held at ideal positions while the central atom was moved to give each angle.

The electronic structure was computed by restricted open-shell Hartree--Fock theory in the 6-31G* basis, with density fitting for the electron-repulsion integrals. The singly occupied orbital was then expanded in orthogonalized intrinsic atomic orbitals, a minimal set of atom-centred functions adapted to the molecule. The s share below is the 3s weight on the central atom divided by its combined 3s and 3p weight.

\begin{center}
\begin{tabular}{cccc}
$\theta$ & model $s_0$ & cluster s share & energy (eV)\\
$109.47^\circ$ & 0.250 & 0.119 & 0\\
$114^\circ$ & 0.133 & 0.067 & 0.11\\
$117^\circ$ & 0.063 & 0.024 & 0.41
\end{tabular}
\end{center}

Energies are relative to the ideal geometry. Over these three angles both s shares fall as the atom flattens, but the cluster value is about half the model value at the first two angles and less than half at the third. At $114^\circ$ the smaller 6-31G basis gives 0.069 instead of 0.067. At the tetrahedral angle, with core potentials on the three silicon neighbours, enlarging the basis of the central atom from 6-31G* to def2-TZVP raises the share from 0.121 to 0.123. The way the orbital is divided among atoms matters more: in 6-31G*, a Mulliken partition gives 0.125 at the tetrahedral angle and 0.080 at $114^\circ$, and a meta-L\"owdin partition gives 0.124 and 0.071. The third digit is therefore not fixed, but all these changes are much smaller than the gap from the model. Nor does the cluster share vanish where the model share does. With the atom level with its neighbours, at $120^\circ$, and core potentials on those neighbours, the cluster share is 0.031, while the model gives zero.

About 92\% of the singly occupied orbital lies on the central atom at $114^\circ$; the other 8\% lies elsewhere. Since the tabulated share is normalized on the central atom, this loss of weight does not by itself explain the gap. Bond bending, mixing with neighbouring orbitals and the unequal energies of s and p electrons may all contribute. The calculation does not separate them.

The energies carry a second warning. Of the three geometries, the ideal one is lowest, so this constrained cluster does not support the choice of $114^\circ$ as a relaxed structure. Three points do not locate the minimum, and neighbours free to move could change the result. The angle in the worked example remains an input.

\section{Reading an angle from a resonance spectrum}

For the silicon dangling bond at the real Si(111)/SiO$_2$ interface, take an s share of roughly 0.12 as the value inferred from spin resonance. Equation (\ref{eq:inverse}) turns this into
\begin{equation}
\cos\theta=-\frac{0.88}{2.12},\qquad \theta=114.5^\circ .
\end{equation}
Taken at face value, this indicates an atom flattened by about five degrees from the tetrahedral angle. The cluster calls that reading into question: its s share is already 0.119 at the tetrahedral angle. Conversely, feeding the cluster share at $114^\circ$ into (\ref{eq:inverse}) returns $116.9^\circ$, almost three degrees too large; the other partitions of the orbital return $116.3^\circ$ to $116.7^\circ$.

The agreement between 0.119 and the rough resonance value does not prove that the real atom is unrelaxed. The cluster omits electron correlation, the oxide and the extended crystal. Its restricted orbitals also omit spin polarization of the paired electrons, which contributes to a hyperfine splitting. A share formed as in resonance work, from the contact and dipolar terms divided by free-atom values in the same 6-31G* basis, is 0.113 at the tetrahedral angle with restricted orbitals and 0.134 with unrestricted Hartree--Fock orbitals. These read as $114.8^\circ$ and $113.9^\circ$. What the comparison does show is that the assumptions of the hybrid model can move the inferred angle by several degrees, as much as the relaxation one hopes to detect.

The orthogonality relation is therefore secure as a statement about hybrid axes. Used as a structural gauge, it needs independent evidence that the hybrids follow the bonds and that the unpaired orbital is close to their one-atom complement. Without that evidence, the angle read from an s share can be wrong by several degrees, as it is by four to five degrees for the cluster at the tetrahedral angle.
